\section*{Question}

Two parallel Cu lines are separated by a dielectric of mean spacing $S_0=$ 20 nm. Line-edge roughness makes the local spacing $S_0+x$, where $x$ is Gaussian with mean zero and standard deviation $s$. The roughness varies on a fine scale along each line pair, and all pairs are nominally identical. Find the time $t_p$ by which a fraction $p=$ 0.01\,\% of the pairs has broken down.

\textbf{Model.} A pair with uniform deviation $x$ has the failure distribution
\begin{equation}
F(t|x)=1-\exp\left[-\left(\frac{t}{T_{63}(x)}\right)^{\beta}\right],\qquad T_{63}(x)=T_0e^{\gamma x}.
\label{eq:model}
\end{equation}
The coefficient $\gamma$ is the logarithmic slope at $x=0$ of an assumed power law $T_{63}\propto(S_0+x)^n$ at fixed voltage, so $\gamma=n/S_0$. The assumed parameters are $n=$ 20, $\beta=$ 1.5, $s=$ 1 nm and $T_0=$ 100000 s. They give $\gamma=$ 1.00 nm$^{-1}$. Segments of a pair break down independently, and the first breakdown fails the pair. Write $u=-\ln(1-p)$.

\section*{Attempt (wrong)}

\emph{This attempt is wrong and earns no marks for its result.}

Roughness scatters $\ln T_{63}$ with variance $\gamma^2s^2$. This adds to the Weibull variance of $\ln t$ and lowers the slope to $\beta_w$:
\begin{equation}
\frac{\pi^2}{6\beta_w^2}=\frac{\pi^2}{6\beta^2}+\gamma^2s^2 .
\label{eq:wrong}
\end{equation}
Since $x$ has mean zero, $T_{63}$ stays at $T_0$. Hence $\beta_w=$ 0.975 and
\begin{equation}
t_w=T_0u^{1/\beta_w},
\label{eq:wronglife}
\end{equation}
which is 7.88 s.

\section*{Symptom [2 marks]}

The attempt uses no property of the roughness except its mean and its deviation $s$. It must therefore give the same $t_w$ for a pair whose spacing alternates finely between $x=+s$ and $x=-s$, with half the length at each value. No segment of that pair is more likely to have failed by time $t$ than an equal segment at $x=-s$. The pair thus lasts at least as long, at the same failed fraction, as one with $x=-s$ everywhere:
\begin{equation}
t_p\ge T_0e^{-\gamma s}u^{1/\beta}.
\label{eq:bound}
\end{equation}
The bound is 79.3 s, and the attempt falls below it.

\section*{Faulty line [2 marks]}

The fault is equation \eqref{eq:wrong}. It gives each pair a single random $x$, as if the spacing differed from pair to pair. Here every pair contains the whole distribution of $x$, so the roughness adds no scatter between pairs in the limit of many segments. Keeping $T_{63}=T_0$ is part of the same misreading: it averages $\ln T_{63}$, whereas the cumulative hazards of the segments are what add.

\section*{Mended derivation [6 marks]}

Divide a pair into $N$ equal segments with independent deviations $x_i$. The survival probabilities multiply, so the cumulative hazard $H=-\ln(1-F)$ is a sum:
\begin{equation}
H(t)=\left(\frac{t}{T_0}\right)^{\beta}\frac1N\sum_{i=1}^{N}e^{-\beta\gamma x_i}.
\label{eq:sum}
\end{equation}
For $N\to\infty$ the law of large numbers replaces the average by the Gaussian mean
\begin{equation}
\left\langle e^{-\beta\gamma x}\right\rangle=e^{\beta^2\gamma^2s^2/2}.
\label{eq:mean}
\end{equation}
This factor does not depend on time, so it can be absorbed into the time scale:
\begin{equation}
F(t)=1-\exp\left[-\left(\frac{t}{T_{63}'}\right)^{\beta}\right],\qquad T_{63}'=T_0e^{-\beta\gamma^2s^2/2}.
\label{eq:right}
\end{equation}
The slope remains $\beta$, and $T_{63}$ alone is rescaled. The required time is
\begin{equation}
t_p=T_0e^{-\beta\gamma^2s^2/2}u^{1/\beta},
\label{eq:life}
\end{equation}
which is 102 s.

\textbf{Variation between pairs.} Suppose instead that each pair has one uniform $x$, drawn from the same Gaussian. Then $\ln t=\ln T_0+\gamma x+\beta^{-1}\ln E$, with $E$ a unit exponential variable independent of $x$. Since $\ln E$ has variance $\pi^2/6$,
\begin{equation}
\mathrm{Var}(\ln t)=\frac{\pi^2}{6\beta^2}+\gamma^2s^2 .
\label{eq:var}
\end{equation}
The failed fraction is the mean of \eqref{eq:model} over $x$. With $h=(t/T_0)^\beta e^{-\beta\gamma x}$, the ratio $(1-e^{-h})/h$ lies between 0 and 1 and tends to 1 as $t\to0$. By dominated convergence,
\begin{equation}
F(t)\to\left(\frac{t}{T_0}\right)^{\beta}e^{\beta^2\gamma^2s^2/2}\qquad(t\to0).
\label{eq:tail}
\end{equation}
The low tail has the intrinsic slope $\beta$ here too, although the total variance is larger. A slope taken from \eqref{eq:var} therefore does not describe this tail either.

\section*{Size of the error [2 marks]}

Dividing \eqref{eq:life} by \eqref{eq:wronglife} gives
\begin{equation}
\frac{t_p}{t_w}=e^{-\beta\gamma^2s^2/2}\,u^{1/\beta-1/\beta_w}.
\label{eq:error}
\end{equation}
For the model lines at 20 nm spacing this ratio is 12.9, so the attempt makes the life too short by that factor. At $u=1$, where a fraction $1-1/e$ has failed, the error has the opposite sign: the attempt makes the life too long by a factor of 2.12.